# Auger Thresholds for Smooth Bands: Shared Carrier Velocities and the Exception: verification in Python

```python
"""Auger threshold for smooth bands.

Three initial carriers have kinetic energies e_i(k_i), total T; the final
carrier has energy E_f(K), K = k_1 + k_2 + k_3. Energy conservation is
g = gap + T - E_f(K) = 0. Result under test: at the least T on g = 0 either
all v_i equal s*v_f, or v_f = 0 (then the v_i need not agree).
Hole wavevector and energy are minus those of the empty electron state.
Units: energy eV, wavevector 1/nm, mass in free-electron masses;
"slopes" are hbar*v in eV nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize
from scipy.spatial.transform import Rotation
from scipy.special import expit

HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/2m in eV nm^2
KB = sc.k / sc.e                              # eV/K
TO_CM = sc.e * 1e-9 / sc.hbar * 100 / 1e7      # eV nm -> 1e7 cm/s


def make_band(inverse_mass, alpha=0.0, edge=0.0, centre=(0, 0, 0)):
    """Band with (E-edge)*(1+alpha*(E-edge)) = hbar^2 k.W.k/(2m)."""
    w = np.asarray(inverse_mass) * np.eye(3) if np.ndim(inverse_mass) == 0 \
        else np.asarray(inverse_mass)
    c = np.asarray(centre, float)

    def energy(k):
        d = k - c
        q = HB * np.sum((d @ w) * d, axis=-1)
        return edge + 2 * q / (1 + np.sqrt(1 + 4 * alpha * q))
    return energy


def slope(band, k, h=1e-4):
    step = h * np.eye(3)
    return (band(k + step) - band(k - step)) / (2 * h)


def mismatch(x, initial, final, gap):
    k = x.reshape(3, 3)
    total = sum(b(q) for b, q in zip(initial, k))
    return gap + total - final(k.sum(axis=0))


def find_threshold(initial, final, gap, fermi=None, kt=None, starts=10):
    """Direct constrained minimization over all nine wavevector components.
    With fermi levels given, minimize -sum(ln f_i) instead of T."""
    def cost(x):
        e = np.array([b(q) for b, q in zip(initial, x.reshape(3, 3))])
        if fermi is None:
            return e.sum()
        return np.logaddexp(0, (e - fermi) / kt).sum()

    def cost_gradient(x):
        k = x.reshape(3, 3)
        v = np.array([slope(b, q) for b, q in zip(initial, k)])
        if fermi is not None:
            e = np.array([b(q) for b, q in zip(initial, k)])
            v = v * (expit((e - fermi) / kt) / kt)[:, None]
        return v.ravel()

    def constraint_gradient(x):
        k = x.reshape(3, 3)
        v = np.array([slope(b, q) for b, q in zip(initial, k)])
        return (v - slope(final, k.sum(axis=0))).ravel()

    rule = {"type": "eq", "fun": lambda x: mismatch(x, initial, final, gap),
            "jac": constraint_gradient}
    rng = np.random.default_rng(4)
    best = None
    for _ in range(starts):
        d = rng.normal(size=3)
        d /= np.linalg.norm(d)
        x = (0.6 * d + 0.2 * rng.normal(size=(3, 3))).ravel()
        for _ in range(3):     # restarts refresh the curvature estimate
            x = minimize(cost, x, jac=cost_gradient, method="SLSQP",
                         constraints=[rule],
                         options={"ftol": 1e-14, "maxiter": 300}).x
        if np.all(np.isfinite(x)) and abs(
                mismatch(x, initial, final, gap)) < 1e-8:
            if best is None or cost(x) < cost(best):
                best = x
    assert best is not None
    k = best.reshape(3, 3)
    e = np.array([b(q) for b, q in zip(initial, k)])
    v = np.array([slope(b, q) for b, q in zip(initial, k)])
    return {"k": k, "e": e, "T": e.sum(), "v": v,
            "vf": slope(final, k.sum(axis=0))}


def compare_velocities(r):
    """Relative spread of v_i, ratio s, relative part not along v_f."""
    mean = r["v"].mean(axis=0)
    size = np.linalg.norm(mean)
    spread = np.max(np.linalg.norm(r["v"] - mean, axis=1)) / size
    s = mean @ r["vf"] / (r["vf"] @ r["vf"])
    return spread, s, np.linalg.norm(mean - s * r["vf"]) / size


# --- Low-symmetry bands: tilted mass tensors and quartic terms ---
def tilted(masses, angles):
    r = Rotation.from_euler("xyz", angles, degrees=True).as_matrix()
    return r @ np.diag(1 / np.array(masses)) @ r.T


base = [make_band(tilted((0.10, 0.20, 0.40), (20, 35, 50)), 0.5),
        make_band(tilted((0.15, 0.30, 0.20), (70, 10, 25))),
        make_band(tilted((0.50, 0.25, 0.35), (15, 60, 40)))]
generic = [base[0], base[1],
           lambda k: base[2](k) + 0.02 * k[..., 0]**2 * k[..., 1]**2]
generic_final = make_band(tilted((0.05, 0.07, 0.09), (40, 20, 65)), 0.5)
gen = find_threshold(generic, generic_final, 0.8)
gen_spread, gen_s, gen_off = compare_velocities(gen)
# Tolerance 1e-3: the iterative minimizer locates k only approximately.
assert gen_spread < 1e-3 and gen_off < 1e-3 and 0 < gen_s < 1
unit = gen["k"] / np.linalg.norm(gen["k"], axis=1)[:, None]
gen_angle = np.degrees(np.arccos(np.clip(unit @ unit.T, -1, 1).min()))
assert gen_angle > 2          # equal velocities, yet different k directions
# Derivative-free check: feasible neighbours never have smaller T.
rng = np.random.default_rng(8)
x_best = gen["k"].ravel()
for _ in range(200):
    x = x_best + 0.01 * np.linalg.norm(x_best) / 3 * rng.normal(size=9)
    r = brentq(lambda a: mismatch(a * x, generic, generic_final, 0.8),
               0.8, 1.2, xtol=1e-13)
    t = sum(b(q) for b, q in zip(generic, (r * x).reshape(3, 3)))
    assert t > gen["T"] - 1e-8

# --- Final valley whose minimum lies above the gap, displaced in k ---
trio = [make_band(1 / 0.3), make_band(1 / 0.3), make_band(1 / 0.4)]
far = find_threshold(trio, make_band(5.0, 0, 0.85, (2, 0, 0)), 0.8)
far_spread, far_s, far_off = compare_velocities(far)
assert far_spread < 1e-3 and far_off < 1e-3 and far_s < 0
near = find_threshold(trio, make_band(5.0, 0, 0.85, (1, 0, 0)), 0.8)
near_ratio = np.linalg.norm(near["vf"]) / np.linalg.norm(
    near["v"], axis=1).max()
assert abs(near["T"] - 0.05) < 1e-6 and near_ratio < 1e-2

# --- Worked example: rough typical 1.55 micrometre InGaAsP values ---
GAP, MC, MH, ALPHA = 0.80, 0.045, 0.46, 1.1
SPLIT, MSO = 0.35, 0.14
electron, hole = make_band(1 / MC, ALPHA), make_band(1 / MH)


def common_velocity_threshold(gap):
    """Solve one equation for the shared slope v = hbar*velocity."""
    b = HB / MC

    def state(v):
        kc = v / np.sqrt(4 * b**2 - 4 * ALPHA * b * v**2)
        kh = v * MH / (2 * HB)
        vec = np.array([[kc, 0, 0], [kc, 0, 0], [kh, 0, 0]])
        return vec

    def residual(v):
        return mismatch(state(v).ravel(), [electron, electron, hole],
                        electron, gap)
    v = brentq(residual, 1e-6, 0.99 * np.sqrt(b / ALPHA), xtol=1e-14)
    k = state(v)
    return v, k, 2 * electron(k[0]) + hole(k[2])


v0, k0, t0 = common_velocity_threshold(GAP)
main = find_threshold([electron, electron, hole], electron, GAP)
main_spread, main_s, main_off = compare_velocities(main)
assert abs(main["T"] - t0) < 1e-6
assert main_spread < 1e-3 and main_off < 1e-3 and 0 < main_s < 1
dg = 1e-4
sensitivity = (common_velocity_threshold(GAP + dg)[2]
               - common_velocity_threshold(GAP - dg)[2]) / (2 * dg)
assert abs(sensitivity / (main_s / (1 - main_s)) - 1) < 2e-3
k_final = k0.sum(axis=0)
e_final = electron(k_final)
vf0 = slope(electron, k_final)[0]

# --- Parabolic limits for both kinds of Auger event ---
par_e = make_band(1 / MC)
par = find_threshold([par_e, par_e, hole], par_e, GAP)
par_formula = GAP * MC / (MC + MH)
assert abs(par["T"] - par_formula) < 1e-6
so = find_threshold([par_e, hole, hole], make_band(1 / MSO, 0, SPLIT), GAP)
so_formula = (GAP - SPLIT) * MSO / (MC + 2 * MH - MSO)
assert abs(so["T"] - so_formula) < 1e-6
so_spread, so_s, so_off = compare_velocities(so)
assert so_spread < 1e-3 and so_off < 1e-3
assert abs(so_s - MSO / (MC + 2 * MH)) < 1e-3

# --- Exception: rough InAs-like values, split-off energy above the gap ---
NG, ND, NMC, NMH, NMSO = 0.35, 0.39, 0.025, 0.41, 0.14
n_hole = make_band(1 / NMH)
n_init = [make_band(1 / NMC), n_hole, n_hole]
n_final = make_band(1 / NMSO, 0, ND)
narrow = find_threshold(n_init, n_final, NG)
assert abs(narrow["T"] - (ND - NG)) < 1e-6
kh = np.sqrt((ND - NG) / 2 * NMH / HB)
counter = np.array([[0, 0, 0], [kh, 0, 0], [-kh, 0, 0]])
assert abs(mismatch(counter.ravel(), n_init, n_final, NG)) < 1e-12
counter_t = sum(b(q) for b, q in zip(n_init, counter))
assert abs(counter_t - narrow["T"]) < 1e-6
counter_v = [slope(b, q)[0] * TO_CM for b, q in zip(n_init, counter)]
counter_vf = slope(n_final, counter.sum(axis=0))[0] * TO_CM
assert abs(counter_vf) < 1e-6 and counter_v[1] > 1 > -1 > counter_v[2]

# --- Neglected effect: warped heavy-hole band ---
G1, G2, G3 = 11.0, 4.2, 4.8


def warped(k):
    s = k**2
    k2 = s.sum(axis=-1)
    cross = (s[..., 0] * s[..., 1] + s[..., 1] * s[..., 2]
             + s[..., 2] * s[..., 0])
    return HB * (G1 * k2 - np.sqrt(4 * G2**2 * k2**2
                                   + 12 * (G3**2 - G2**2) * cross))


warp = find_threshold([electron, electron, warped], electron, GAP, starts=16)
warp_spread, warp_s, warp_off = compare_velocities(warp)
assert warp_spread < 1e-3 and warp_off < 1e-3
kw = np.abs(warp["k"].sum(axis=0))
warp_angle = np.degrees(np.arccos(min(1, kw.sum() / np.sqrt(3)
                                      / np.linalg.norm(kw))))

# --- Neglected effect: Fermi statistics at laser carrier density ---
TEMP, DENSITY = 300.0, 2e18
kt = KB * TEMP
grid = np.linspace(0, 8, 8001)
grid_vec = np.column_stack([grid, 0 * grid, 0 * grid])


def fermi_level(band):
    e = band(grid_vec)
    return brentq(lambda f: trapezoid(grid**2 * expit((f - e) / kt), grid)
                  / np.pi**2 - DENSITY * 1e-21, -0.6, 1.0)


fe, fh = fermi_level(electron), fermi_level(hole)
levels = np.array([fe, fe, fh])
deg = find_threshold([electron, electron, hole], electron, GAP, levels, kt)
empty = expit((deg["e"] - levels) / kt)
direction = deg["vf"] / np.linalg.norm(deg["vf"])
along = deg["v"] @ direction
across = np.linalg.norm(deg["v"] - np.outer(along, direction), axis=1)
multipliers = empty * along / (np.linalg.norm(deg["vf"]) - along)
assert across.max() < 2e-3 * along.max()
assert np.ptp(multipliers) < 5e-3 * multipliers.mean()
assert along[0] > 1.05 * along[2]      # no longer one common velocity

# --- Neglected effects: heating and the finite zone ---
HOT, GAP_SLOPE, LATTICE = 350.0, -0.35e-3, 0.587
gap_hot = GAP + GAP_SLOPE * (HOT - TEMP)
t_hot = common_velocity_threshold(gap_hot)[2]
zone = 2 * np.pi / LATTICE

print("LOW-SYMMETRY BANDS, gap 0.8 eV")
print(f"threshold T = {gen['T']:.5f} eV; s = {gen_s:.4f}")
print(f"relative spread of the three velocities = {gen_spread:.1e}")
print(f"relative part not along final velocity = {gen_off:.1e}")
print(f"largest angle between initial wavevectors = {gen_angle:.1f} deg")
print("DISPLACED FINAL VALLEY, minimum 0.05 eV above gap")
print(f"shift 2 /nm: T = {far['T']:.5f} eV, s = {far_s:.4f}")
print(f"shift 1 /nm: T = {near['T']:.5f} eV, v_f/v_max = {near_ratio:.1e}")
print("WORKED EXAMPLE, two electrons and a hole (rough InGaAsP)")
print(f"gap = {GAP:.2f} eV, m_c = {MC}, m_h = {MH} free masses")
print(f"nonparabolicity = {ALPHA} /eV")
print(f"threshold, common-velocity equation = {t0:.5f} eV")
print(f"threshold, nine-variable minimum = {main['T']:.5f} eV")
print(f"common velocity = {v0*TO_CM:.3f} x 1e7 cm/s")
print(f"final velocity = {vf0*TO_CM:.3f} x 1e7 cm/s; s = {v0/vf0:.4f}")
print(f"k: each electron {k0[0,0]:.4f}, hole {k0[2,0]:.4f} /nm")
print(f"energy: each electron {electron(k0[0]):.5f} eV")
print(f"energy: hole {hole(k0[2]):.5f} eV")
print(f"final electron: K = {k_final[0]:.4f} /nm, E = {e_final:.5f} eV")
print(f"dT/dgap = {sensitivity:.4f}; s/(1-s) = {v0/vf0/(1-v0/vf0):.4f}")
print(f"T/kT at {TEMP:.0f} K = {t0/kt:.3f}; exp(-T/kT) = "
      f"{np.exp(-t0/kt):.3e}")
print("PARABOLIC LIMITS")
print(f"two electrons, hole: formula {par_formula:.5f} eV, "
      f"minimum {par['T']:.5f} eV")
print(f"split-off energy = {SPLIT} eV, m_so = {MSO} free masses")
print(f"split-off process: formula {so_formula:.5f} eV, "
      f"minimum {so['T']:.5f} eV, s = {so_s:.4f}")
print("EXCEPTION, one electron and two holes (rough InAs-like)")
print(f"gap {NG} eV, split-off energy {ND} eV")
print(f"masses: m_c {NMC}, m_h {NMH}, m_so {NMSO} free masses")
print(f"threshold, minimum = {narrow['T']:.5f} eV")
print(f"counterexample T = {counter_t:.5f} eV, hole k = +/-{kh:.4f} /nm")
print(f"velocities: electron {counter_v[0]:.3f}, holes "
      f"{counter_v[1]:.3f}, {counter_v[2]:.3f} x 1e7 cm/s")
print(f"final velocity = {abs(counter_vf):.3f} x 1e7 cm/s")
print("NEGLECTED EFFECTS IN THE WORKED EXAMPLE")
print(f"warping parameters = {G1}, {G2}, {G3}")
print(f"hole masses: [001] {1/(G1-2*G2):.3f}, [111] {1/(G1-2*G3):.3f}")
print(f"warped threshold = {warp['T']:.5f} eV, s = {warp_s:.4f}")
print(f"angle of K to nearest <111> = {warp_angle:.2f} deg")
print(f"density of electrons and of holes = {DENSITY:.1e} /cm3")
print(f"Fermi levels from edges: electron {fe:.4f}, hole {fh:.4f} eV")
print(f"Fermi-weighted point: T = {deg['T']:.5f} eV")
print(f"its velocities: electron {along[0]*TO_CM:.3f}, hole "
      f"{along[2]*TO_CM:.3f} x 1e7 cm/s")
print(f"its final velocity = {np.linalg.norm(deg['vf'])*TO_CM:.3f}"
      " x 1e7 cm/s")
print(f"gap slope = {GAP_SLOPE*1e3:.2f} meV/K; gap at {HOT:.0f} K = "
      f"{gap_hot:.4f} eV")
print(f"threshold at {HOT:.0f} K = {t_hot:.5f} eV; T/kT = "
      f"{t_hot/(KB*HOT):.3f}")
print(f"lattice constant = {LATTICE} nm; K/(2 pi/a) = "
      f"{k_final[0]/zone:.4f}")
print("tests ok")
```

Running it gives:

```
LOW-SYMMETRY BANDS, gap 0.8 eV
threshold T = 0.09095 eV; s = 0.1339
relative spread of the three velocities = 4.2e-10
relative part not along final velocity = 1.8e-10
largest angle between initial wavevectors = 23.9 deg
DISPLACED FINAL VALLEY, minimum 0.05 eV above gap
shift 2 /nm: T = 0.09034 eV, s = -0.6693
shift 1 /nm: T = 0.05000 eV, v_f/v_max = 1.3e-08
WORKED EXAMPLE, two electrons and a hole (rough InGaAsP)
gap = 0.80 eV, m_c = 0.045, m_h = 0.46 free masses
nonparabolicity = 1.1 /eV
threshold, common-velocity equation = 0.16147 eV
threshold, nine-variable minimum = 0.16147 eV
common velocity = 3.202 x 1e7 cm/s
final velocity = 12.623 x 1e7 cm/s; s = 0.2536
k: each electron 0.1282, hole 1.2722 /nm
energy: each electron 0.01371 eV
energy: hole 0.13405 eV
final electron: K = 1.5286 /nm, E = 0.96147 eV
dT/dgap = 0.3398; s/(1-s) = 0.3398
T/kT at 300 K = 6.246; exp(-T/kT) = 1.938e-03
PARABOLIC LIMITS
two electrons, hole: formula 0.07129 eV, minimum 0.07129 eV
split-off energy = 0.35 eV, m_so = 0.14 free masses
split-off process: formula 0.07636 eV, minimum 0.07636 eV, s = 0.1451
EXCEPTION, one electron and two holes (rough InAs-like)
gap 0.35 eV, split-off energy 0.39 eV
masses: m_c 0.025, m_h 0.41, m_so 0.14 free masses
threshold, minimum = 0.04000 eV
counterexample T = 0.04000 eV, hole k = +/-0.4639 /nm
velocities: electron 0.000, holes 1.310, -1.310 x 1e7 cm/s
final velocity = 0.000 x 1e7 cm/s
NEGLECTED EFFECTS IN THE WORKED EXAMPLE
warping parameters = 11.0, 4.2, 4.8
hole masses: [001] 0.385, [111] 0.714
warped threshold = 0.10016 eV, s = 0.1665
angle of K to nearest <111> = 0.00 deg
density of electrons and of holes = 2.0e+18 /cm3
Fermi levels from edges: electron 0.1066, hole -0.0330 eV
Fermi-weighted point: T = 0.22861 eV
its velocities: electron 6.765, hole 2.514 x 1e7 cm/s
its final velocity = 12.687 x 1e7 cm/s
gap slope = -0.35 meV/K; gap at 350 K = 0.7825 eV
threshold at 350 K = 0.15559 eV; T/kT = 5.159
lattice constant = 0.587 nm; K/(2 pi/a) = 0.1428
tests ok
```
